# Appendix: The 180-degree rule at a triple point of a potential diagram

## 1. Statement and conventions

A metal M and its oxides exchange oxygen atoms with a reservoir at temperature $T$ and oxygen chemical potential $\mu$, the latter counted per O atom from a fixed energy zero. The pressure on the solids is fixed and the amount of M is conserved. Phase $i$ holds $x_i$ oxygen atoms per M atom and has Gibbs energy $g_i$ and entropy $s_i$ per M atom. Interface energies are left out of the model.

At given $T$, $\mu$ and amount of M, equilibrium minimises the Gibbs energy less $\mu$ times the number of O atoms. Per M atom this potential is

$$\phi_i(T,\mu)=g_i-x_i\mu ,\qquad d\phi_i=-s_i\,dT-x_i\,d\mu . \tag{A1}$$

For a phase of fixed composition the differential follows by differentiation. For a phase of variable composition, $\partial g_i/\partial x_i=\mu$ at the minimum over $x_i$, so the terms in $dx_i$ cancel and the same differential results.

Three phases coexist at the triple point $(T_t,\mu_t)$, where their potentials have the common value $\phi_t$. With $\tau=T-T_t$ and $\nu=\mu-\mu_t$, to first order

$$\phi_i=\phi_t-s_i\tau-x_i\nu . \tag{A2}$$

The functions $\phi_i$ are taken as continuously differentiable, and any fourth phase is taken to have a potential above $\phi_t$ at the triple point. A first-order difference that is not zero then fixes the sign of the full difference close enough to the triple point. Angles between curved phase boundaries mean angles between their tangents there.

The diagram has $T$ to the right and $\mu$ upward. The boundary $ij$ is the stable half of the curve $\phi_i=\phi_j$, and its metastable extension is the other half, beyond the triple point. The points $(s_i,x_i)$ of the three phases are assumed not to lie on one straight line. The rule has two parts:

- Each one-phase sector has an angle smaller than a straight angle, $\pi$.
- The metastable extension of boundary $ij$ runs into the sector of the third phase $k$, between the boundaries $ik$ and $jk$.

## 2. A model memory-oxide stack

The numerical example is a model metal electrode M with two oxides, MO$_2$ and M$_2$O$_5$, as the layers of a resistive memory cell. Each phase has $g_i=h_i-Ts_i$ with constant $h_i$ and $s_i$. All entropies in the table, and the enthalpies of the two oxides, are assumed parameters. The enthalpy zero is that of M together with the reference state of oxygen.

| $i$ | Phase | $x_i$ | $h_i$ (eV per M) | $s_i$ (meV/K per M) |
|---|---|---|---|---|
| 1 | M | 0 | 0 | 0.5 |
| 2 | MO$_2$ | 2 | −8.0 | 1.1 |
| 3 | M$_2$O$_5$ | 5/2 | −10.1 | 1.15 |

A mixture of phases 1 and 3 with the oxygen content of phase 2 has the weights $w_1=(x_3-x_2)/(x_3-x_1)$ and $w_3=(x_2-x_1)/(x_3-x_1)$. In the difference $\phi_2-w_1\phi_1-w_3\phi_3$ the terms in $\mu$ cancel, which leaves $\Delta h-T\Delta s$ with

$$\Delta h=h_2-w_1h_1-w_3h_3,\qquad \Delta s=s_2-w_1s_1-w_3s_3 .$$

This difference vanishes at the triple point. Hence

$$T_t=\frac{\Delta h}{\Delta s},\qquad \mu_t=\frac{g_2(T_t)-g_1(T_t)}{x_2-x_1}. \tag{A3}$$

For the model, $\Delta h$ = 80.0 meV and $\Delta s$ = 0.0800 meV/K per M atom. The triple point lies at 1000 K and −4.30 eV.

## 3. First derivation: slopes and the cyclic sum

**Slopes.** Let the phases be numbered so that $x_1<x_2<x_3$. Setting $\phi_i=\phi_j$ in (A2) gives the slope of the boundary,

$$m_{ij}=\frac{d\mu}{dT}=-\frac{s_j-s_i}{x_j-x_i}. \tag{A4}$$

**Cyclic sum.** Write $\Delta x_{ij}=x_j-x_i$ and $\Delta s_{ij}=s_j-s_i$. Then $\Delta x_{ij}m_{ij}=-\Delta s_{ij}$. The entropy differences around the cycle 1, 2, 3, 1 add up to zero, so

$$\Delta x_{12}m_{12}+\Delta x_{23}m_{23}+\Delta x_{31}m_{31}=0 . \tag{A5}$$

In the model the three terms are −0.600, −0.0500 and 0.650 meV/K.

Since $m_{31}=m_{13}$ and $\Delta x_{31}=-(x_3-x_1)$, equation (A5) becomes

$$m_{13}=\frac{(x_2-x_1)\,m_{12}+(x_3-x_2)\,m_{23}}{x_3-x_1}. \tag{A6}$$

Both weights are positive and their sum is 1. The slope $m_{13}$ therefore lies strictly between $m_{12}$ and $m_{23}$ whenever these differ.

**The sign that orders the lines.** Define

$$D=(x_3-x_2)(s_2-s_1)-(x_2-x_1)(s_3-s_2). \tag{A7}$$

Substitution of (A4) gives $D=(x_2-x_1)(x_3-x_2)(m_{23}-m_{12})$. Collecting the entropies instead gives $D=(x_3-x_1)\Delta s$. The points $(s_i,x_i)$ are collinear precisely when $D=0$, so here $D\neq0$.

**Stable halves.** The cyclic sum orders the slopes, but it does not tell which half of each line is stable. That follows from the potential of the absent phase. On line 12, $\nu=m_{12}\tau$, and (A2) with (A4) gives

$$\phi_3-\phi_2=-(s_3-s_2)\tau-(x_3-x_2)m_{12}\tau=(x_3-x_2)(m_{23}-m_{12})\tau .$$

The same substitution on the other two lines, with (A6) used on line 13, leads to

$$\begin{aligned}
\text{line 12:}\quad &\phi_3-\phi_1=\phi_3-\phi_2=\frac{D\tau}{x_2-x_1},\\
\text{line 23:}\quad &\phi_1-\phi_2=\phi_1-\phi_3=\frac{D\tau}{x_3-x_2},\\
\text{line 13:}\quad &\phi_2-\phi_1=\phi_2-\phi_3=-\frac{D\tau}{x_3-x_1}.
\end{aligned} \tag{A8}$$

A half-line is stable where the absent phase has the higher potential. Take $D>0$ first. Then lines 12 and 23 are stable at $\tau>0$, and line 13 is stable at $\tau<0$.

**Sectors.** By (A1), $\partial\phi_i/\partial\mu=-x_i$, so a rise of $\mu$ at fixed $T$ favours the phase with more oxygen. At $\tau>0$ the upward order is therefore 1, 2, 3, and at $\tau<0$ it is 1, 3. Let one unit of length on the drawing stand for $T_0$ on the horizontal axis and $E_0$ on the vertical axis, and put $\theta_{ij}=\arctan(m_{ij}T_0/E_0)$. The arctangent is an increasing function, so $\theta_{12}<\theta_{13}<\theta_{23}$.

The stable rays 12 and 23 point in the directions $\theta_{12}$ and $\theta_{23}$. The stable ray 13 points to the left, in the direction $\theta_{13}+\pi$. The sector angles are

$$\beta_1=\pi-(\theta_{13}-\theta_{12}),\quad
\beta_2=\theta_{23}-\theta_{12},\quad
\beta_3=\pi-(\theta_{23}-\theta_{13}). \tag{A9}$$

The brackets in $\beta_1$ and $\beta_3$ are positive, so these two angles are below $\pi$. Both angles in $\beta_2$ lie between $-\pi/2$ and $\pi/2$, so their difference is below $\pi$ as well. This proves the first part of the rule for $D>0$.

**Extensions.** The extension of line 13 goes to the right with a slope between $m_{12}$ and $m_{23}$, and hence into sector 2. The extension of line 12 goes to the left. There $\tau<0$ and $m_{12}<m_{13}$, so $m_{12}\tau>m_{13}\tau$: the extension lies above ray 13, in sector 3. In the same way $m_{23}\tau<m_{13}\tau$ puts the extension of line 23 below ray 13, in sector 1. This proves the second part for $D>0$.

**The other sign.** For $D<0$, replace $\tau$ by $-\tau$ and every $s_i$ by $-s_i$. The potentials (A2) stay the same and $D$ changes sign, so the argument above applies to the mirrored drawing. A mirror reflection preserves the sizes of angles and the order of rays around the point, up to its sense. The rule therefore holds for both signs.

**Model values.** The slopes are $m_{12}$ = −0.300, $m_{13}$ = −0.260 and $m_{23}$ = −0.100 meV/K. Here $D>0$, and MO$_2$ occupies the sector that opens toward high temperature. The next table evaluates (A8) on each extension at a distance of 100 K from the triple point.

| Extension of line | Side | Phase in whose sector it runs | Potential of that phase relative to the coexisting pair (meV per M) |
|---|---|---|---|
| 12 | $\tau<0$ | M$_2$O$_5$ | −10.0 |
| 23 | $\tau<0$ | M | −40.0 |
| 13 | $\tau>0$ | MO$_2$ | −8.00 |

The negative signs show that in each case the third phase is the more stable one.

## 4. Second derivation: the triangle of entropy and composition

This route uses neither slopes nor the cyclic sum. It starts from (A2) and turns the search for the stable phase into a comparison of projections.

**Projection form.** With the drawing scales $T_0$ and $E_0$, define the dimensionless vectors

$$\mathbf r=\left(\frac{\tau}{T_0},\frac{\nu}{E_0}\right),\qquad
\mathbf q_i=\left(\frac{s_iT_0}{E_0},x_i\right).$$

Equation (A2) then reads

$$\phi_i=\phi_t-E_0\,\mathbf q_i\cdot\mathbf r . \tag{A10}$$

In a direction $\mathbf r$ from the triple point, the stable phase is the one whose $\mathbf q_i$ has the largest projection on $\mathbf r$. The three points $\mathbf q_i$ are not collinear, since the scaling of one axis preserves straight lines. They form a triangle with interior angles $\alpha_i$, each strictly between 0 and $\pi$.

**Sector angle.** Phase $i$ is stable in the directions that satisfy

$$(\mathbf q_j-\mathbf q_i)\cdot\mathbf r\le0
\quad\text{and}\quad
(\mathbf q_k-\mathbf q_i)\cdot\mathbf r\le0 . \tag{A11}$$

The two edge vectors enclose the angle $\alpha_i$. Measure the direction $\omega$ of $\mathbf r$ from the first edge vector, in the sense that puts the second one at $\alpha_i$. The first condition is $\cos\omega\le0$, which gives $\pi/2\le\omega\le3\pi/2$. The second is $\cos(\omega-\alpha_i)\le0$, which gives $\pi/2+\alpha_i\le\omega\le3\pi/2+\alpha_i$. Modulo $2\pi$, the two ranges overlap in $\pi/2+\alpha_i\le\omega\le3\pi/2$, so the sector angle is

$$\beta_i=\pi-\alpha_i . \tag{A12}$$

Since $\alpha_i>0$, each sector angle is smaller than $\pi$. The interior angles add up to $\pi$, so the three sector angles add up to $3\pi-\pi=2\pi$ and fill the surroundings of the triple point.

**Extensions.** Let $\mathbf r$ point along the stable boundary $ij$. Then $\mathbf q_i\cdot\mathbf r=\mathbf q_j\cdot\mathbf r$, and $\mathbf q_k\cdot\mathbf r$ is not larger. Equality of all three projections would put the three points on one line perpendicular to $\mathbf r$, which is excluded. Hence

$$\mathbf q_i\cdot\mathbf r=\mathbf q_j\cdot\mathbf r>\mathbf q_k\cdot\mathbf r .$$

The metastable extension has the direction $-\mathbf r$, for which the inequality is reversed:

$$\mathbf q_k\cdot(-\mathbf r)>\mathbf q_i\cdot(-\mathbf r)=\mathbf q_j\cdot(-\mathbf r). \tag{A13}$$

Phase $k$ is strictly the most stable one in that direction. The extension thus lies inside sector $k$, whose sides are the boundaries $ik$ and $jk$. Both parts of the rule are proved again.

**Model values.** Let one unit of length stand for $T_0$ = 500 K and $E_0$ = 0.1 eV. The two derivations then give the same sector angles.

| Phase | $\beta_i$ from (A9), degrees | $\alpha_i$, degrees | $\pi-\alpha_i$, degrees |
|---|---|---|---|
| M | 176.1 | 3.9 | 176.1 |
| MO$_2$ | 29.7 | 150.3 | 29.7 |
| M$_2$O$_5$ | 154.1 | 25.9 | 154.1 |

The angles depend on the drawing scales, but (A12) keeps each of them below $\pi$ for every positive $T_0$ and $E_0$.

## 5. What each route assumes

**Both routes** assume the minimum principle for $\phi_i$ at fixed pressure and fixed amount of M, continuously differentiable potentials, no fourth phase at the triple point, and $D\neq0$. If $D=0$ with distinct $x_i$, equations (A4) and (A6) make all three slopes equal. The first-order differences (A8) then vanish, and neither derivation decides which halves are stable.

**The first route** also assumes three different oxygen contents, because (A4) divides by their differences. It yields the cyclic relation (A5), which fixes the third slope once two slopes and the compositions are known.

**The second route** allows two phases to have the same oxygen content, as two polymorphs of one oxide do. Their boundary is then vertical, and (A11) to (A13) apply unchanged. The route needs drawing scales to define projections and angles, and it yields the sector angles through (A12).

**Choice of oxygen potential.** The vertical axis may instead show $\mu-\mu^\circ(T)$, with $\mu^\circ$ a differentiable reference potential per O atom. For ideal diatomic oxygen gas referred to its standard pressure $p^\circ$, this quantity is $\tfrac12k_BT\ln(p_{\mathrm{O_2}}/p^\circ)$. With $c=d\mu^\circ/dT$ at $T_t$, the new vertical displacement is $\nu'=\nu-c\tau$ to first order, and

$$s_i\tau+x_i\nu=(s_i+cx_i)\tau+x_i\nu' .$$

Both derivations go through with $s_i+cx_i$ in place of $s_i$. Every slope is lowered by $c$, while $D$ keeps its value because the added terms in (A7) cancel. The rule therefore holds on either axis.

**Pressure and temperature as axes.** For a one-component system, $dg_i=-s_i\,dT+v_i\,dp$ with the volume $v_i$ per atom. Replacing $x_i$ by $-v_i$ and $\nu$ by $p-p_t$, where $p_t$ is the triple-point pressure, turns (A4) into $m_{ij}=dp/dT=\Delta s_{ij}/\Delta v_{ij}$ and (A5) into

$$\Delta v_{12}m_{12}+\Delta v_{23}m_{23}+\Delta v_{31}m_{31}=0 .$$

Under the corresponding premises, the two derivations give the same rule for the three sectors and the three metastable extensions.